# Why nucleation makes thermal hysteresis narrower than the Landau spinodal window: a program that tests the result

```python
# RESULT UNDER TEST: in a first-order ferroelectric the nucleation barrier at a
# neutral site is positive between the spinodals and vanishes only at them, so
# thermally activated switching gives a hysteresis narrower than their window.
# Free-energy density: a P^2/2 - b P^4/4 + c P^6/6 + g |grad P|^2/2,
# a = a0 (T - T0).  Reduced variables: t = a c/b^2, P = sqrt(b/c) p,
# length L = sqrt(g c)/b, barrier = g^(3/2) c^(-1/2) beta(t).
# A site of solid-angle fraction w has the barrier w * (bulk barrier).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

kB = const.k / const.e                      # eV/K
hartree = const.physical_constants['Hartree energy in eV'][0]
T0, a0, b, c, g = 380.0, 1.0e-3, 250.0, 1.25e6, 16.0
cube_edge = 1.0e7                           # angstrom
attempt = 1.0e12                            # 1/s per site
ramp = 1.0 / 60.0                           # K/s
surface_s = 0.25                            # eV angstrom^2/e^2
T_per_t = b**2 / (c * a0)
L = np.sqrt(g * c) / b
B_unit = g**1.5 / np.sqrt(c)
t_c, t_up = 3 / 16, 1 / 4
Tc, T1 = T0 + t_c * T_per_t, T0 + t_up * T_per_t

# ---- phase limits directly from the free energy ----
P = np.linspace(0.005, 0.02, 30001)


def lowest_polar_energy(T):
    return np.min(a0*(T-T0)*P**2/2 - b*P**4/4 + c*P**6/6)


def lowest_slope_ratio(T):
    return np.min(a0*(T-T0) - b*P**2 + c*P**4)


assert abs(brentq(lowest_polar_energy, T0 + 5, T0 + 12) - Tc) < 1e-3
assert abs(brentq(lowest_slope_ratio, T0 + 5, T0 + 20) - T1) < 1e-3


# ---- critical droplets by Newton's method on a radial mesh ----
def V(p, t):
    return t*p**2/2 - p**4/4 + p**6/6


def polar_minimum(t):
    return np.sqrt((1 + np.sqrt(1 - 4*t)) / 2)


def metastable(t):
    return 0.0 if t < t_c else polar_minimum(t)


sigma = 3*np.sqrt(3)/64
sigma_quad = quad(lambda p: np.sqrt(2*max(V(p, t_c), 0.0)),
                  0, np.sqrt(3)/2)[0]
assert abs(sigma_quad/sigma - 1) < 1e-6


def mesh(t):
    ps = polar_minimum(t)
    curvature = t if t < t_c else t - 3*ps**2 + 5*ps**4
    radius = 2*sigma/abs(V(ps, t)) + 14/np.sqrt(curvature)
    return np.linspace(0, radius, 1501)


def energy_parts(p, edges, t):
    h = edges[1]
    gradient = 2*np.pi*np.sum(edges[1:-1]**2*np.diff(p)**2)/h
    volume = 4*np.pi/3*np.diff(edges**3)
    return gradient, np.sum(volume*(V(p, t) - V(metastable(t), t)))


def critical_droplet(t, r_old, p_old, outer_old):
    edges = mesh(t)
    h = edges[1]
    r = (edges[1:] + edges[:-1])/2
    outer = metastable(t)
    # starting guess: shift the old wall to the top of the energy barrier
    guesses = [outer - outer_old + np.interp(r - s, r_old, p_old)
               for s in np.linspace(-3, 3, 121)]
    p = max(guesses, key=lambda q: sum(energy_parts(q, edges, t)))
    link = edges[1:-1]**2/h
    vol = np.diff(edges**3)/3
    change = 1.0
    for _ in range(40):
        flux = link*np.diff(p)
        grad = vol*(t*p - p**3 + p**5)
        grad[:-1] -= flux
        grad[1:] += flux
        band = np.zeros((3, p.size))
        band[1] = vol*(t - 3*p**2 + 5*p**4)
        band[1, :-1] += link
        band[1, 1:] += link
        band[0, 1:] = -link
        band[2, :-1] = -link
        step = solve_banded((1, 1), band, -grad)
        p = p + step
        change = np.max(np.abs(step))
        if change < 1e-8:
            break
    assert change < 1e-8, ("Newton did not converge", t)
    return r, p, edges


def follow_branch(t_values):
    t = t_values[0]
    ps = polar_minimum(t)
    radius = 2*sigma/abs(V(ps, t))
    r = np.linspace(0, radius + 40, 4000)
    side = 1 if t < t_c else -1
    p = ps/np.sqrt(1 + np.exp(side*np.sqrt(3)/2*(r - radius)))
    outer = metastable(t)
    rows, profiles = [], []
    for t in t_values:
        r, p, edges = critical_droplet(t, r, p, outer)
        outer = metastable(t)
        K, W = energy_parts(p, edges, t)
        assert abs((K + W)/(2*K/3) - 1) < 5e-3      # dilation identity
        slope = 2*np.pi/3*np.sum(np.diff(edges**3)*(p**2 - outer**2))
        half = r[np.argmin(np.abs(p - (p[0] + outer)/2))]
        rows.append((t, K + W, slope, half))
        profiles.append((r, p))
    return np.array(rows), profiles


d_start = 0.0145
d_low = np.geomspace(d_start, 0.10, 27)
t_low = np.r_[t_c - d_low, np.geomspace(t_c - 0.10, 0.001, 45)[1:]]
d_high = np.geomspace(d_start, 0.04, 15)
t_high = np.r_[t_c + d_high,
               t_up - np.geomspace(t_up - t_c - 0.04, 1e-6, 48)[1:]]
cool, cool_profiles = follow_branch(t_low)
heat, heat_profiles = follow_branch(t_high)
splines, radii = {}, {}
for sign, data in ((-1, cool), (1, heat)):
    d = np.abs(data[:, 0] - t_c)
    assert np.all(data[:, 1] > 0) and np.all(np.diff(data[:, 1]) < 0)
    splines[sign] = CubicSpline(np.log(d), np.log(data[:, 1]))
    radii[sign] = (d, data[:, 3])
    numeric = sign*splines[sign](np.log(d), 1)*data[:, 1]/d
    assert np.max(np.abs(numeric/data[:, 2] - 1)[3:-3]) < 0.02
    # thin-wall limit, extrapolated to coexistence
    limit = np.polyfit(d[:8], data[:8, 1]*d[:8]**2, 2)[-1]
    assert abs(limit/(16*np.pi*sigma**3/(3*(3/8)**2)) - 1) < 0.03


def barrier(T):
    t = (np.asarray(T) - T0)/T_per_t
    sign = -1 if np.all(t < t_c) else 1
    return B_unit*np.exp(splines[sign](np.log(np.abs(t - t_c))))


# ---- independent droplets by shooting from the centre ----
def shoot(density, force, stiffness, under, over, outer, length):
    base = density(outer)

    def rhs(x, y):
        p, v = y[0], y[1]
        local = stiffness*v*v/(2*length**2) + density(p) - base
        return [v, length**2*force(p)/stiffness - 2*v/x,
                4*np.pi*length**3*x*x*local]

    def cross(x, y):
        return y[0] - outer

    def turn(x, y):
        return y[1]

    cross.terminal = turn.terminal = True
    x0 = 1e-3
    for _ in range(46):
        centre = (under + over)/2
        v0 = length**2*force(centre)/stiffness*x0/3
        run = solve_ivp(rhs, (x0, 60), [centre, v0, 0.0], method='DOP853',
                        rtol=1e-9, atol=1e-13, events=(cross, turn))
        if run.t_events[1].size and not run.t_events[0].size:
            under = centre
        else:
            over = centre
    return run.y[2, -1]


shot = {}
for T in (385.0, 391.5):
    a = a0*(T - T0)
    root = np.sqrt(b*b - 4*a*c)
    top, well = np.sqrt((b - root)/(2*c)), np.sqrt((b + root)/(2*c))
    outer, over = (0.0, well) if T < Tc else (well, 0.0)
    curv = a - 3*b*outer**2 + 5*c*outer**4
    shot[T] = shoot(lambda p: a*p**2/2 - b*p**4/4 + c*p**6/6,
                    lambda p: a*p - b*p**3 + c*p**5,
                    g, top, over, outer, np.sqrt(g/curv))
    assert abs(shot[T]/barrier(T) - 1) < 0.01

S4 = shoot(lambda p: p**2/2 - p**4/4, lambda p: p - p**3,
           1.0, 1.001, 10.0, 0.0, 1.0)
S3 = shoot(lambda p: p**2/2 - p**3/3, lambda p: p - p**2,
           1.0, 1.001, 10.0, 0.0, 1.0)
assert abs(cool[-1, 1]/(S4*np.sqrt(cool[-1, 0])) - 1) < 0.02
gap = t_up - heat[-1, 0]
assert abs(heat[-1, 1]/(np.sqrt(2)*S3*gap**0.75) - 1) < 0.03

# ---- corner droplet on a three-dimensional grid with natural walls ----
index = np.argmin(np.abs(cool[:, 0] - 0.1))
t_corner = cool[index, 0]
r_ref, p_ref = cool_profiles[index]
h3, n3 = 0.6, 30
axis = (np.arange(n3) + 0.5)*h3
X, Y, Z = np.meshgrid(axis, axis, axis, indexing='ij')
distance = np.sqrt(X**2 + Y**2 + Z**2)
p3 = np.interp(distance, r_ref, p_ref)
E3 = h3**3*np.sum(V(p3, t_corner))
E3 += sum(h3/2*np.sum(np.diff(p3, axis=k)**2) for k in range(3))
corner_ratio = E3/cool[index, 1]
assert abs(corner_ratio*8 - 1) < 0.05


def relax_corner(scale):
    p = np.interp(distance/scale, r_ref, p_ref)
    start = p.mean()
    for _ in range(2000):
        p2 = p*p
        rate = -p*(t_corner - p2 + p2*p2)
        for k in range(3):
            d = np.diff(p, axis=k)/h3**2
            low = [slice(None)]*3
            high = [slice(None)]*3
            low[k], high[k] = slice(None, -1), slice(1, None)
            rate[tuple(low)] += d
            rate[tuple(high)] -= d
        p = p + 0.05*rate
    return start, p.mean(), p.max()


assert relax_corner(0.85)[2] < 0.2                 # smaller droplet dies
start, end, _ = relax_corner(1.15)
assert end > 2*start                              # larger droplet grows

# ---- surfaces that prefer one phase ----
s_red = surface_s*np.sqrt(c/g)/b
n, h = 2000, 0.02
diag = np.full(n, 2/h**2)
diag[0] = 1/h**2 - s_red/h
diag[-1] = 1/h**2
lowest = eigh_tridiagonal(diag, np.full(n-1, -1/h**2), select='i',
                          select_range=(0, 0), eigvals_only=True)[0]
assert abs(lowest/(-s_red**2) - 1) < 0.02


def relax_surface(t, strength, p_start):
    m, dx, dt = 150, 0.2, 0.2
    A = (np.diag(np.full(m, 2.0)) - np.eye(m, k=1) - np.eye(m, k=-1))/dx**2
    A[0, 0] = 1/dx**2 + strength/dx
    A[-1, -1] = 1/dx**2
    inverse = np.linalg.inv(np.eye(m) + dt*A)
    p = np.full(m, p_start)
    for _ in range(7500):
        p = inverse @ (p - dt*(t*p - p**3 + p**5))
    return p[-1]


assert relax_surface(0.05, -s_red, 0.01) > 0.8     # polar phase invades
assert relax_surface(0.11, -s_red, 0.01) < 0.01    # barrier still present
assert relax_surface(0.05, 0.0, 0.01) < 0.01       # neutral surface: stable
assert relax_surface(0.23, s_red, polar_minimum(0.23)) < 0.01
assert relax_surface(0.23, 0.0, polar_minimum(0.23)) > 0.7

# ---- median transition temperature during a ramp ----
m = cube_edge/L
sites = {'bulk': (m**3, 1.0), 'faces': (6*m**2, 0.5),
         'edges': (12*m, 0.25), 'corners': (8.0, 0.125)}


def median_temperature(sign, rate, classes):
    end = t_c - 0.001 if sign < 0 else t_up - t_c - 1e-6
    T = Tc + sign*np.linspace(d_start, end, 40001)*T_per_t
    B = barrier(T)
    hazard = sum(N*attempt*np.exp(-w*B/(kB*T)) for N, w in classes)/rate
    total = cumulative_trapezoid(hazard, np.abs(T - T[0]), initial=0)
    assert total[0] < np.log(2) < total[-1]
    return np.interp(np.log(2), total, T)


results = {}
for name, site in sites.items():
    pair = []
    for sign in (-1, 1):
        T = median_temperature(sign, ramp, [site])
        N, w = site

        def exponent(x):
            return w*barrier(x)/(kB*x)

        slope = abs(exponent(T + 1e-3) - exponent(T - 1e-3))/2e-3
        rule = np.log(N*attempt/(ramp*np.log(2)*slope))
        assert abs(exponent(T) - rule) < 0.2
        pair.append(T)
    results[name] = pair
    assert T0 < pair[0] < Tc < pair[1] < T1
everything = list(sites.values())
by_rate = {}
for factor in (0.01, 1.0, 100.0):
    by_rate[factor] = [median_temperature(s, factor*ramp, everything)
                       for s in (-1, 1)]
widths = [v[1] - v[0] for v in by_rate.values()]
assert widths[0] < widths[1] < widths[2] < T1 - T0

# ---- numbers for the text ----
print(f"T0 = {T0:.1f} K; a0 = {a0:.4f} eV A/(e^2 K)")
print(f"b = {b:.0f} eV A^5/e^4; c = {c:.3e} eV A^9/e^6")
print(f"g = {g:.1f} eV A^3/e^2; cube edge = {cube_edge:.1e} A")
print(f"attempt frequency = {attempt:.1e} 1/s; ramp = {ramp:.5f} K/s")
print(f"coexistence Tc = {Tc:.3f} K; upper spinodal T1 = {T1:.3f} K")
print(f"spinodal window = {T1-T0:.3f} K")
print(f"polarization at Tc = {np.sqrt(3*b/(4*c)):.5f} e/A^2")
print(f"length unit L = {L:.2f} A; barrier unit = {B_unit:.5f} eV")
print(f"reduced wall energy sigma = {sigma:.5f} (no unit)")
print(f"S4 = {S4:.3f}; S3 = {S3:.3f} (no unit)")
for T in (380.5, 382.0, 384.0, 385.0, 386.0, 388.0,
          390.5, 391.0, 391.5, 392.0, 392.4):
    print(f"bulk barrier at {T:.1f} K = {float(barrier(T)):.4f} eV")
for T, value in shot.items():
    print(f"shooting barrier at {T:.1f} K = {value:.4f} eV")
print(f"3D corner/bulk barrier ratio = {corner_ratio:.4f} (no unit)")
for name, (Tl, Th) in results.items():
    N, w = sites[name]
    print(f"{name}: number = {N:.3e}; fraction w = {w:.3f}")
    print(f"  cool {Tl:.3f} K; heat {Th:.3f} K; width {Th-Tl:.3f} K")
    Bl, Bh = w*float(barrier(Tl)), w*float(barrier(Th))
    print(f"  site barriers: cool {Bl:.4f} eV; heat {Bh:.4f} eV")
    print(f"  barrier/kBT: cool {Bl/(kB*Tl):.2f}; heat {Bh/(kB*Th):.2f}")
for factor, (Tl, Th) in by_rate.items():
    print(f"all sites, ramp x {factor:g}: cool {Tl:.3f} K; "
          f"heat {Th:.3f} K; width {Th-Tl:.3f} K")
Tl, Th = by_rate[1.0]
print(f"width/spinodal window = {(Th-Tl)/(T1-T0):.4f} (no unit)")
for sign, T, name in ((-1, Tl, 'cooling'), (1, Th, 'heating')):
    d = abs(T - Tc)/T_per_t
    R = L*np.interp(d, *radii[sign])
    Bs = float(barrier(T))/8
    print(f"{name}: droplet half-value radius = {R:.0f} A")
    print(f"{name}: corner barrier = {Bs:.4f} eV = {Bs/hartree:.5f} hartree")
print(f"biased surface: s = {surface_s:.2f} eV A^2/e^2; "
      f"local spinodal = {T0+surface_s**2/(g*a0):.3f} K")
print("OK")
```

Output:

```
T0 = 380.0 K; a0 = 0.0010 eV A/(e^2 K)
b = 250 eV A^5/e^4; c = 1.250e+06 eV A^9/e^6
g = 16.0 eV A^3/e^2; cube edge = 1.0e+07 A
attempt frequency = 1.0e+12 1/s; ramp = 0.01667 K/s
coexistence Tc = 389.375 K; upper spinodal T1 = 392.500 K
spinodal window = 12.500 K
polarization at Tc = 0.01225 e/A^2
length unit L = 17.89 A; barrier unit = 0.05724 eV
reduced wall energy sigma = 0.08119 (no unit)
S4 = 18.897; S3 = 43.660 (no unit)
bulk barrier at 380.5 K = 0.1149 eV
bulk barrier at 382.0 K = 0.2840 eV
bulk barrier at 384.0 K = 0.5928 eV
bulk barrier at 385.0 K = 0.8698 eV
bulk barrier at 386.0 K = 1.3690 eV
bulk barrier at 388.0 K = 6.4578 eV
bulk barrier at 390.5 K = 4.9143 eV
bulk barrier at 391.0 K = 1.8229 eV
bulk barrier at 391.5 K = 0.7365 eV
bulk barrier at 392.0 K = 0.2546 eV
bulk barrier at 392.4 K = 0.0457 eV
shooting barrier at 385.0 K = 0.8698 eV
shooting barrier at 391.5 K = 0.7365 eV
3D corner/bulk barrier ratio = 0.1245 (no unit)
bulk: number = 1.747e+17; fraction w = 1.000
  cool 386.860 K; heat 390.885 K; width 4.025 K
  site barriers: cool 2.2650 eV; heat 2.2548 eV
  barrier/kBT: cool 67.94; heat 66.94
faces: number = 1.875e+12; fraction w = 0.500
  cool 387.504 K; heat 390.627 K; width 3.124 K
  site barriers: cool 1.8824 eV; heat 1.8710 eV
  barrier/kBT: cool 56.37; heat 55.58
edges: number = 6.708e+06; fraction w = 0.250
  cool 387.922 K; heat 390.426 K; width 2.504 K
  site barriers: cool 1.4643 eV; heat 1.4525 eV
  barrier/kBT: cool 43.80; heat 43.17
corners: number = 8.000e+00; fraction w = 0.125
  cool 388.166 K; heat 390.294 K; width 2.129 K
  site barriers: cool 1.0142 eV; heat 1.0019 eV
  barrier/kBT: cool 30.32; heat 29.79
all sites, ramp x 0.01: cool 388.254 K; heat 390.242 K; width 1.988 K
all sites, ramp x 1: cool 388.166 K; heat 390.294 K; width 2.129 K
all sites, ramp x 100: cool 388.055 K; heat 390.358 K; width 2.303 K
width/spinodal window = 0.1703 (no unit)
cooling: droplet half-value radius = 348 A
cooling: corner barrier = 1.0142 eV = 0.03727 hartree
heating: droplet half-value radius = 383 A
heating: corner barrier = 1.0019 eV = 0.03682 hartree
biased surface: s = 0.25 eV A^2/e^2; local spinodal = 383.906 K
OK
```
